# A Donor at the Fermi Level Need Not Be Half Occupied: a program that tests the result

```python
"""
Result under test: a donor with a nondegenerate positive state and a neutral
spin doublet obeys N0/N+ = 2 exp((EF - level)/kT). It is 2/3 neutral at
EF = level and half neutral at EF = level - kT ln 2.
EF: Fermi level; level: difference of ground-state energies, neutral minus
positive; k: Boltzmann constant; T: temperature. Energies are in eV.
The example is a model donor in a metal / HfO2 / SiO2 / Si gate stack.
All material parameters are rough, typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import brentq
from scipy.special import logsumexp

q = const.e
eps0 = const.epsilon_0
k_eV = const.k / q
T = 300.0
kT = k_eV * T
offset = kT * np.log(2)


def neutral_fraction(fermi_minus_level, thermal=kT):
    return 1 / (1 + 0.5 * np.exp(-fermi_minus_level / thermal))


# Interacting electrons on two orbitals, built from fermion operators.
def cluster_sectors(repulsion, hopping=1.0):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    ops = []
    for mode in range(4):
        op = np.eye(1)
        for place in range(4):
            factor = parity if place < mode else (
                lower if place == mode else np.eye(2))
            op = np.kron(op, factor)
        ops.append(op)
    num = [op.T @ op for op in ops]
    ham = repulsion * (num[0] @ num[2] + num[1] @ num[3])
    for a, b in ((0, 1), (2, 3)):
        ham -= hopping * (ops[a].T @ ops[b] + ops[b].T @ ops[a])
    count = np.rint(np.diag(sum(num))).astype(int)
    return [np.linalg.eigvalsh(ham[np.ix_(count == n, count == n)])
            for n in range(5)]


def log_weights(sectors, fermi):
    return np.array([logsumexp(-(energy - n * fermi) / kT)
                     for n, energy in enumerate(sectors)])


def probabilities(sectors, fermi):
    logs = log_weights(sectors, fermi)
    return np.exp(logs - logsumexp(logs))


def equal_point(sectors, n_low, n_high):
    def difference(fermi):
        logs = log_weights(sectors, fermi)
        return logs[n_high] - logs[n_low]
    level = (sectors[n_high][0] - sectors[n_low][0]) / (n_high - n_low)
    return brentq(difference, level - 0.3, level + 0.3, xtol=1e-13) - level


repulsive = cluster_sectors(2.0)
first_level = repulsive[1][0] - repulsive[0][0]
second_level = repulsive[2][0] - repulsive[1][0]
addition_gap = second_level - first_level
shift_first = equal_point(repulsive, 0, 1)
shift_second = equal_point(repulsive, 1, 2)
assert abs(shift_first + offset) < 1e-9
assert abs(shift_second - offset) < 1e-9
for delta in (-0.06, 0.0, 0.06):
    prob = probabilities(repulsive, first_level + delta)
    assert abs(prob[1] - neutral_fraction(delta)) < 1e-9
at_level = probabilities(repulsive, first_level)
assert abs(at_level[1] - 2 / 3) < 1e-9

# An attractive effective interaction gives a direct two-electron transition.
attractive = cluster_sectors(-2.0)
shift_pair = equal_point(attractive, 0, 2)
assert abs(shift_pair) < 1e-9

# Independent electrons: each spin orbital follows the Fermi function.
independent = cluster_sectors(0.0)
free_prob = probabilities(independent, independent[1][0])
free_mean = np.dot(np.arange(5), free_prob)
assert abs(free_prob[0] - 0.25) < 1e-9
assert abs(free_mean - 1) < 1e-9

# Steady state of capture into two spin states and emission from each.
for delta in (-0.06, -offset, 0.0, 0.06):
    filled = 1 / (1 + np.exp(-delta / kT))
    empty = 1 - filled
    rates = np.array([[-2 * filled, empty, empty],
                      [filled, -empty, 0], [filled, 0, -empty]])
    steady = null_space(rates)[:, 0]
    steady = steady / steady.sum()
    assert abs(steady[1:].sum() - neutral_fraction(delta)) < 1e-10

# Gate-stack example and its flat-band shift, for an ideally conducting gate.
donors_cm2 = 1e12
x_nm, high_k_nm, interlayer_nm = 1.0, 3.0, 0.8
kappa, kappa_sio2 = 20.0, 3.9
positive = 1 - neutral_fraction(0.0)
full_shift = q * donors_cm2 * 1e4 * x_nm * 1e-9 / (kappa * eps0)
correct_shift = -full_shift * positive
naive_shift = -full_shift * 0.5

step_nm = 0.05
cells = round((high_k_nm + interlayer_nm) / step_nm)
midpoints = (np.arange(cells) + 0.5) * step_nm
face = np.where(midpoints < high_k_nm, kappa, kappa_sio2)
matrix = (np.diag(face[:-1] + face[1:])
          - np.diag(face[1:-1], 1) - np.diag(face[1:-1], -1))


def potential_near_silicon(gate_voltage, sheet_charge):
    source = np.zeros(cells - 1)
    source[round(x_nm / step_nm) - 1] = sheet_charge * step_nm * 1e-9 / eps0
    source[0] += face[0] * gate_voltage
    return np.linalg.solve(matrix, source)[-1]


sheet_charge = q * donors_cm2 * 1e4 * positive
poisson_shift = (-potential_near_silicon(0.0, sheet_charge)
                 / potential_near_silicon(1.0, 0.0))
assert abs(poisson_shift - correct_shift) < 1e-9

# Gaussian spread of levels.
spread = 0.10


def mean_neutral(fermi_minus_mean):
    def integrand(z):
        return (np.exp(-z * z / 2) / np.sqrt(2 * np.pi)
                * neutral_fraction(fermi_minus_mean - spread * z))
    return quad(integrand, -8, 8, limit=200, epsabs=1e-11)[0]


disorder_half = brentq(lambda d: mean_neutral(d) - 0.5, -0.1, 0.1)
assert abs(disorder_half + offset) < 1e-8
disorder_neutral = mean_neutral(0.0)

# Three vibrational modes, softer in the neutral state.
modes, quantum_plus, quantum_neutral = 3, 0.040, 0.036
vib_shift = modes * kT * np.log(np.sinh(quantum_neutral / (2 * kT))
                                / np.sinh(quantum_plus / (2 * kT)))
ladder = np.arange(600) + 0.5
vib_sum = modes * kT * (logsumexp(-ladder * quantum_plus / kT)
                        - logsumexp(-ladder * quantum_neutral / kT))
assert abs(vib_shift - vib_sum) < 1e-10

# Image attraction of the positive donor to the metal gate, taken as an ideal
# conductor next to unbounded HfO2.
coulomb_eVnm = q / (4 * np.pi * eps0 * kappa) * 1e9
image_shift = coulomb_eVnm / (4 * x_nm)
image_work = quad(lambda x: coulomb_eVnm / (2 * x)**2, x_nm, np.inf)[0]
assert abs(image_shift - image_work) < 1e-9

# Mean potential of randomly placed donors together with their images.
# Its feedback on the occupation is treated in mean field: every donor feels
# the mean potential, as in a uniform sheet. Correlations between close
# donors are left out.
lateral = quad(lambda r: 1 - r / np.sqrt(r * r + 4 * x_nm**2), 0, np.inf)[0]
random_potential = 2 * np.pi * donors_cm2 * 1e-14 * coulomb_eVnm * lateral
assert abs(random_potential - full_shift) < 1e-7
feedback_positive = brentq(
    lambda p: p - 1 + neutral_fraction(full_shift * p), 0, 1)
feedback_mV = 1e3 * full_shift * feedback_positive

# Tunnelling exchange with the gate through a rectangular barrier.
barrier, mass_ratio = 2.0, 0.15
attempt_s, relaxation_barrier = 1e-13, 0.5
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e * q) * 1e18
decay = np.sqrt(barrier / kinetic)
grid_nm, points = 0.01, 799
wave_matrix = (np.diag(np.full(points, 2 * kinetic / grid_nm**2 + barrier))
               - np.diag(np.full(points - 1, kinetic / grid_nm**2), 1)
               - np.diag(np.full(points - 1, kinetic / grid_nm**2), -1))
wave_source = np.zeros(points)
wave_source[0] = kinetic / grid_nm**2
wave = np.linalg.solve(wave_matrix, wave_source)
wave_density = wave[round(x_nm / grid_nm) - 1]**2
# The grid error of the decay constant is of order (decay * grid_nm)^2 / 24.
assert abs(wave_density / np.exp(-2 * decay * x_nm) - 1) < 1e-3
tunnel_factor = np.exp(2 * decay * x_nm)
exchange_s = attempt_s * tunnel_factor * np.exp(relaxation_barrier / kT)

hot_T = 400.0
field_V_nm = 0.1
level_error = 0.10

print(f"Temperature: {T:.0f} K")
print(f"kT: {1e3*kT:.2f} meV")
print(f"kT ln 2: {1e3*offset:.2f} meV")
print(f"Neutral fraction at EF = level: {neutral_fraction(0):.4f}")
print(f"Positive fraction at EF = level: {positive:.4f}")
for delta in (-0.06, -offset, 0.06):
    print(f"Neutral fraction at EF-level = {1e3*delta:.2f} meV: "
          f"{neutral_fraction(delta):.4f}")
print(f"Cluster half point, first electron: {1e3*shift_first:.2f} meV")
print(f"Cluster half point, second electron: {1e3*shift_second:.2f} meV")
print(f"Pair-transition offset below 1e-6 meV: {abs(shift_pair) < 1e-9}")
print(f"Independent electrons, empty probability: {free_prob[0]:.4f}")
print(f"Independent electrons, mean number: {free_mean:.4f}")
print(f"Donor sheet density: {donors_cm2:.1e} cm^-2")
print(f"Donor distance from gate: {x_nm:.1f} nm")
print(f"HfO2 thickness: {high_k_nm:.1f} nm")
print(f"SiO2 thickness: {interlayer_nm:.1f} nm")
print(f"Relative permittivity, HfO2: {kappa:.1f}")
print(f"Relative permittivity, SiO2: {kappa_sio2:.1f}")
print(f"Positive sheet density: {donors_cm2*positive:.3e} cm^-2")
print(f"Half-occupied guess: {donors_cm2*0.5:.3e} cm^-2")
print(f"Flat-band shift, all donors positive: {-1e3*full_shift:.2f} mV")
print(f"Flat-band shift with spin factor: {1e3*correct_shift:.2f} mV")
print(f"Flat-band shift from Poisson grid: {1e3*poisson_shift:.2f} mV")
print(f"Flat-band shift, half-occupied guess: {1e3*naive_shift:.2f} mV")
print(f"kT ln 2 at {hot_T:.0f} K: {1e3*k_eV*hot_T*np.log(2):.2f} meV")
print(f"Level spread, standard deviation: {1e3*spread:.0f} meV")
print(f"Neutral fraction at mean level: {disorder_neutral:.4f}")
print(f"Half point with spread: {1e3*disorder_half:.2f} meV")
print(f"Number of softened modes: {modes}")
print(f"Mode quantum, positive state: {1e3*quantum_plus:.0f} meV")
print(f"Mode quantum, neutral state: {1e3*quantum_neutral:.0f} meV")
print(f"Vibrational shift of half point: {1e3*vib_shift:.2f} meV")
print(f"Image shift of level: {1e3*image_shift:.2f} meV")
print(f"Mean donor potential with mean-field feedback: {feedback_mV:.2f} mV")
print(f"Positive fraction with mean-field feedback: {feedback_positive:.4f}")
print(f"Oxide field in use: {10*field_V_nm:.1f} MV/cm")
print(f"Depth for level change kT ln 2: {offset/field_V_nm:.3f} nm")
print(f"Cluster second-electron gap: {addition_gap:.3f} eV")
print(f"Second-electron probability at level: {at_level[2]:.1e}")
print(f"Tunnel barrier: {barrier:.1f} eV")
print(f"Tunnel mass: {mass_ratio:.2f} electron masses")
print(f"Wave decay constant: {decay:.2f} nm^-1")
print(f"Tunnel slowing factor: {tunnel_factor:.0f}")
print(f"Attempt time: {attempt_s:.1e} s")
print(f"Relaxation barrier: {relaxation_barrier:.2f} eV")
print(f"Exchange time, rough: {exchange_s:.1e} s")
print(f"Assumed calculated-level error: {1e3*level_error:.0f} meV")
print(f"Positive fraction, true level higher by error: "
      f"{1-neutral_fraction(-level_error):.4f}")
print(f"Positive fraction, true level lower by error: "
      f"{1-neutral_fraction(level_error):.4f}")
print("all tests passed")
```

It prints:

```
Temperature: 300 K
kT: 25.85 meV
kT ln 2: 17.92 meV
Neutral fraction at EF = level: 0.6667
Positive fraction at EF = level: 0.3333
Neutral fraction at EF-level = -60.00 meV: 0.1641
Neutral fraction at EF-level = -17.92 meV: 0.5000
Neutral fraction at EF-level = 60.00 meV: 0.9532
Cluster half point, first electron: -17.92 meV
Cluster half point, second electron: 17.92 meV
Pair-transition offset below 1e-6 meV: True
Independent electrons, empty probability: 0.2500
Independent electrons, mean number: 1.0000
Donor sheet density: 1.0e+12 cm^-2
Donor distance from gate: 1.0 nm
HfO2 thickness: 3.0 nm
SiO2 thickness: 0.8 nm
Relative permittivity, HfO2: 20.0
Relative permittivity, SiO2: 3.9
Positive sheet density: 3.333e+11 cm^-2
Half-occupied guess: 5.000e+11 cm^-2
Flat-band shift, all donors positive: -9.05 mV
Flat-band shift with spin factor: -3.02 mV
Flat-band shift from Poisson grid: -3.02 mV
Flat-band shift, half-occupied guess: -4.52 mV
kT ln 2 at 400 K: 23.89 meV
Level spread, standard deviation: 100 meV
Neutral fraction at mean level: 0.5647
Half point with spread: -17.92 meV
Number of softened modes: 3
Mode quantum, positive state: 40 meV
Mode quantum, neutral state: 36 meV
Vibrational shift of half point: -9.59 meV
Image shift of level: 18.00 meV
Mean donor potential with mean-field feedback: 2.80 mV
Positive fraction with mean-field feedback: 0.3097
Oxide field in use: 1.0 MV/cm
Depth for level change kT ln 2: 0.179 nm
Cluster second-electron gap: 0.764 eV
Second-electron probability at level: 4.9e-14
Tunnel barrier: 2.0 eV
Tunnel mass: 0.15 electron masses
Wave decay constant: 2.81 nm^-1
Tunnel slowing factor: 274
Attempt time: 1.0e-13 s
Relaxation barrier: 0.50 eV
Exchange time, rough: 6.9e-03 s
Assumed calculated-level error: 100 meV
Positive fraction, true level higher by error: 0.9599
Positive fraction, true level lower by error: 0.0103
all tests passed
```
